**Gap-state density at an equal-mass potential step**

For a step of height V and an electron energy E below it, measured from the metal band bottom, the density of states per spin integrated over the barrier side is N(E) = √(E/(V−E))/(2πV). The program diagonalizes finite-difference Hamiltonians and asserts that barrier weight times level density agrees with this formula for two common masses; the largest relative deviation over six levels is 2.6 × 10⁻⁴. It also asserts the local density, the running count, the integral of N(E) from 0 to V, which is 1/4 state per spin, the cancellation of the metal thickness for a 1 nm metal, and the formula for unequal masses. An explicit sum over transverse momenta tests the areal density, and a 2×2 Hamiltonian tests the two-band decay constant. For rough aluminium-on-silicon values (E = 12 eV, V = 12.7 eV) and the free-electron mass on both sides, the output gives N = 0.0519 per eV and spin, a mean tail depth of 0.117 nm, and 7.35 × 10¹³ states per cm² and eV with both spins. The effects of the image potential, temperature and depletion layer are computed as estimates of what the model neglects, without assertions of their own.

## Numerical check

```python
"""
Result under test: for a 1D potential step (0 for x<0, V for x>0) and one mass,
the density of states per spin integrated over the barrier side x>0 is
    N(E) = sqrt(E/(V-E)) / (2 pi V),     0 < E < V.
E: energy from the metal band bottom; V: step height; k, kappa: wave number in
the metal and decay constant in the barrier; L: metal thickness.
Energies are in eV and lengths in nm unless a name says otherwise.
The formula is compared with diagonalized finite-difference Hamiltonians.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

C0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # hbar^2/(2 m_e), eV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm

# Rough typical values: aluminium on n-type silicon
E_F = 12.0
BARRIER = 0.7
V = E_F + BARRIER
T = 300.0
GAP = 1.12
EPS_R = 11.7
DOPING_CM3 = 1e17
M_LIGHT, M_HEAVY, M_DOS = 0.19, 0.92, 1.08
LAYER = 0.543 / 4
BREAKDOWN_MV_CM = 0.3


def n_step(E):
    return np.sqrt(E / (V - E)) / (2 * np.pi * V)


def n_masses(E, r):
    return np.sqrt(r * E / (V - E)) / (2 * np.pi * (r * E + V - E))


def cumulative(E):
    return (np.arcsin(np.sqrt(E / V)) - np.sqrt(E * (V - E)) / V) / (2 * np.pi)


def decay(E, mass=1.0):
    return np.sqrt(mass * (V - E) / C0)


def solve_contact(m_metal, m_barrier, image=False):
    """Levels, barrier weights, densities |psi|^2 and cell centres."""
    h, n_metal, n_barrier = 0.0025, 8000, 1600
    x = (np.arange(n_metal + n_barrier) - n_metal + 0.5) * h
    inside = x > 0
    mass = np.where(inside, m_barrier, m_metal)
    potential = np.where(inside, V, 0.0)
    if image:
        lowered = V - COUL / (4 * EPS_R * x[inside])
        potential[inside] = np.maximum(lowered, 0.0)
    padded = np.concatenate(([mass[0]], mass, [mass[-1]]))
    hop = C0 / h**2 * 2 / (padded[:-1] + padded[1:])
    E, vec = eigh_tridiagonal(potential + hop[:-1] + hop[1:], -hop[1:-1],
                              select='v', select_range=(0.0, V))
    weight = np.sum(vec[inside]**2, axis=0)
    return E, weight, vec**2 / h, x


def nearest(E, target):
    return 1 + int(np.argmin(abs(E[1:-1] - target)))


def level_density(E, j):
    return 2 / (E[j + 1] - E[j - 1])


# Main formula, for two different common masses
worst = 0.0
for common_mass in (1.0, 0.5):
    E, w, rho, x = solve_contact(common_mass, common_mass)
    for target in (3.0, 8.0, E_F):
        j = nearest(E, target)
        ratio = w[j] * level_density(E, j) / n_step(E[j])
        worst = max(worst, abs(ratio - 1))
        assert abs(ratio - 1) < 4e-3, (common_mass, target, ratio)
    if common_mass == 1.0:
        j = nearest(E, E_F)
        level_E, level_w = E[j], w[j]
        level_rate = level_density(E, j)
        # Local density at two depths
        for depth in (0.05, 0.2):
            i = int(np.argmin(abs(x - depth)))
            kap = decay(E[j])
            formula = 2 * kap * n_step(E[j]) * np.exp(-2 * kap * x[i])
            assert abs(rho[i, j] * level_rate / formula - 1) < 5e-3
        # Running sum of weights, read halfway between two levels
        E_mid = ((np.sqrt(E[j]) + np.sqrt(E[j + 1])) / 2)**2
        running_sum = np.sum(w[:j + 1])
        assert abs(running_sum / cumulative(E_mid) - 1) < 4e-3

# Integral of the formula over all energies below the step
total = quad(n_step, 0, V, limit=200)[0]
assert abs(total - 0.25) < 1e-6

# The metal thickness cancels even for a very thin metal
L_THIN = 1.0


def level_number(E):
    k = np.sqrt(E / C0)
    return (k * L_THIN + np.arctan(k / decay(E))) / np.pi


E_thin = brentq(lambda E: level_number(E) - 5, 0.1, V - 1e-6, xtol=1e-13)
k_thin, kap_thin = np.sqrt(E_thin / C0), decay(E_thin)
assert abs(k_thin * np.cos(k_thin * L_THIN)
           + kap_thin * np.sin(k_thin * L_THIN)) < 1e-7
metal_part = quad(lambda s: np.sin(k_thin * s)**2, 0, L_THIN)[0]
tail_part = quad(lambda s: (np.sin(k_thin * L_THIN)
                            * np.exp(-kap_thin * s))**2, 0, np.inf)[0]
w_thin = tail_part / (metal_part + tail_part)
rate_thin = (level_number(E_thin + 1e-4) - level_number(E_thin - 1e-4)) / 2e-4
assert abs(w_thin * rate_thin / n_step(E_thin) - 1) < 1e-6

# Unequal masses
E, w, rho, x = solve_contact(1.0, M_LIGHT)
for target in (8.0, E_F):
    j = nearest(E, target)
    ratio = w[j] * level_density(E, j) / n_masses(E[j], M_LIGHT)
    assert abs(ratio - 1) < 6e-3, (target, ratio)

# Areal density: explicit sum over transverse momenta of a periodic square
area_nm2 = cumulative(E_F) / (4 * np.pi * C0)
SIDE = 60.0
q = 2 * np.pi / SIDE * np.arange(-200, 201)
E_normal = E_F - C0 * (q[:, None]**2 + q[None, :]**2)
explicit = np.sum(n_step(E_normal[E_normal > 0])) / SIDE**2
assert abs(explicit / area_nm2 - 1) < 2e-3
area_cm2 = 2 * area_nm2 * 1e14

# Image potential, solved directly
E, w, rho, x = solve_contact(1.0, 1.0, image=True)
j = nearest(E, E_F)
image_ratio = w[j] * level_density(E, j) / n_step(E[j])

# Two-band gap: decay constant from a 2x2 Hamiltonian linear in k
kappa = decay(E_F)
tail = 1 / (2 * kappa)
above_valence = GAP - BARRIER
kappa_two = np.sqrt(BARRIER * above_valence / (GAP * C0))
P = np.sqrt(GAP * C0)
k_roots = np.linalg.eigvals(np.array([[0, above_valence],
                                     [-BARRIER, 0]]) / P)
assert abs(max(k_roots.imag) / kappa_two - 1) < 1e-10
k_small = 0.01
upper = np.linalg.eigvalsh([[GAP, P * k_small], [P * k_small, 0]])[-1]
assert abs((upper - GAP) / (C0 * k_small**2) - 1) < 1e-3

# Thermal average with the derivative of the Fermi function
kT = sc.k * T / sc.e
thermal = quad(lambda u: n_step(E_F + u * kT) / (4 * np.cosh(u / 2)**2),
               -20, 20)[0] / n_step(E_F)

# Depletion layer
Nc_cm3 = 2 * (M_DOS * kT / (4 * np.pi * C0))**1.5 * 1e21
bending = BARRIER - kT * np.log(Nc_cm3 / DOPING_CM3)
doping_nm3 = DOPING_CM3 * 1e-21
width = np.sqrt(2 * EPS_R * bending / (4 * np.pi * COUL * doping_nm3))
field = 2 * bending / width                         # V/nm
wkb = 2 * quad(lambda s: np.sqrt(M_LIGHT * bending / C0) * (1 - s / width),
               0, width)[0]
shift = 0.1
gap_charge = area_cm2 * shift
depletion_charge = DOPING_CM3 * width * 1e-7


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Metal band depth E", E_F, "eV")
show("Schottky barrier V-E", BARRIER, "eV")
show("Step height V", V, "eV")
show("hbar^2/(2 m_e)", C0, "eV nm^2", ".5f")
show("Metal wave number k", np.sqrt(E_F / C0), "1/nm")
show("Decay constant kappa", kappa, "1/nm")
show("Mean tail depth 1/(2 kappa)", tail, "nm")
show("N(E) per spin", n_step(E_F), "1/eV")
show("N(E) both spins", 2 * n_step(E_F), "1/eV")
show("Local density at x=0+ per spin", 2 * kappa * n_step(E_F), "1/(eV nm)")
show("Tail factor at depth 0.5 nm", np.exp(-kappa), "")
show("Count C(E) per spin", cumulative(E_F))
show("Count up to V per spin, by quadrature", total, "", ".6f")
show("20 nm metal: finite-difference level energy", level_E, "eV", ".5f")
show("20 nm metal: barrier weight of level", level_w, "", ".6f")
show("20 nm metal: levels per energy", level_rate, "1/eV")
show("20 nm metal: weight x level density", level_w * level_rate, "1/eV", ".5f")
show("Formula at that level energy", n_step(level_E), "1/eV", ".5f")
show("Largest relative deviation, six levels", worst, "", ".1e")
show("1 nm metal: level energy", E_thin, "eV", ".5f")
show("1 nm metal: weight x level density", w_thin * rate_thin, "1/eV", ".6f")
show("1 nm metal: formula", n_step(E_thin), "1/eV", ".6f")
show("Areal density, both spins", area_cm2, "1/(cm^2 eV)", ".3e")
show("Fermi-level shift considered", shift, "eV")
show("Gap-state charge for that shift", gap_charge, "e/cm^2", ".3e")
show("Same charge", gap_charge * sc.e * 1e6, "uC/cm^2", ".3g")
show("Depletion charge", depletion_charge, "e/cm^2", ".3e")
show("Barrier mass light, heavy (light)", M_LIGHT, "m_e")
show("Barrier mass light, heavy (heavy)", M_HEAVY, "m_e")
show("N ratio, light barrier mass", n_masses(E_F, M_LIGHT) / n_step(E_F), "", ".3f")
show("N ratio, heavy barrier mass", n_masses(E_F, M_HEAVY) / n_step(E_F), "", ".3f")
show("Tail depth, light barrier mass", 1 / (2 * decay(E_F, M_LIGHT)), "nm", ".3f")
show("Silicon gap", GAP, "eV")
show("Tail depth, two-band gap, free mass", 1 / (2 * kappa_two), "nm", ".3f")
show("N ratio with image potential, level nearest E", image_ratio, "", ".2f")
show("Silicon relative permittivity", EPS_R)
show("Temperature", T, "K")
show("N ratio after thermal average", thermal, "", ".5f")
show("Doping", DOPING_CM3, "1/cm^3", ".1e")
show("Doping / conduction-band density", DOPING_CM3 / Nc_cm3, "", ".2e")
show("Band bending", bending, "eV", ".3f")
show("Depletion width", width, "nm", ".3g")
show("Largest depletion field", field * 10, "MV/cm", ".3f")
show("Field / rough breakdown field", field * 10 / BREAKDOWN_MV_CM, "", ".2f")
show("Potential drop over tail depth", field * tail * 1000, "meV", ".2f")
show("Tunnelling exponent, bulk band edge", wkb, "", ".3g")
show("Silicon (001) layer spacing", LAYER, "nm", ".3f")
show("Tail depth / layer spacing", tail / LAYER, "", ".2f")
print("every check passed")
```

It prints:

```
Metal band depth E: 12 eV
Schottky barrier V-E: 0.7 eV
Step height V: 12.7 eV
hbar^2/(2 m_e): 0.03810 eV nm^2
Metal wave number k: 17.75 1/nm
Decay constant kappa: 4.286 1/nm
Mean tail depth 1/(2 kappa): 0.1166 nm
N(E) per spin: 0.05189 1/eV
N(E) both spins: 0.1038 1/eV
Local density at x=0+ per spin: 0.4448 1/(eV nm)
Tail factor at depth 0.5 nm: 0.01376
Count C(E) per spin: 0.176
Count up to V per spin, by quadrature: 0.250000
20 nm metal: finite-difference level energy: 11.91136 eV
20 nm metal: barrier weight of level: 0.010190
20 nm metal: levels per energy: 4.779 1/eV
20 nm metal: weight x level density: 0.04870 1/eV
Formula at that level energy: 0.04870 1/eV
Largest relative deviation, six levels: 2.6e-04
1 nm metal: level energy: 8.30700 eV
1 nm metal: weight x level density: 0.017233 1/eV
1 nm metal: formula: 0.017233 1/eV
Areal density, both spins: 7.350e+13 1/(cm^2 eV)
Fermi-level shift considered: 0.1 eV
Gap-state charge for that shift: 7.350e+12 e/cm^2
Same charge: 1.18 uC/cm^2
Depletion charge: 8.465e+11 e/cm^2
Barrier mass light, heavy (light): 0.19 m_e
Barrier mass light, heavy (heavy): 0.92 m_e
N ratio, light barrier mass: 1.858
N ratio, heavy barrier mass: 1.038
Tail depth, light barrier mass: 0.268 nm
Silicon gap: 1.12 eV
Tail depth, two-band gap, free mass: 0.190 nm
N ratio with image potential, level nearest E: 1.28
Silicon relative permittivity: 11.7
Temperature: 300 K
N ratio after thermal average: 1.00177
Doping: 1.0e+17 1/cm^3
Doping / conduction-band density: 3.55e-03
Band bending: 0.554 eV
Depletion width: 84.7 nm
Largest depletion field: 0.131 MV/cm
Field / rough breakdown field: 0.44
Potential drop over tail depth: 1.53 meV
Tunnelling exponent, bulk band edge: 141
Silicon (001) layer spacing: 0.136 nm
Tail depth / layer spacing: 0.86
every check passed
```
